**Potential-step current of a planar insertion electrode**

The program tests the series for the current after a small potential step, with decay constants fixed by $\lambda\tan\lambda=B$. Here $B=kL/D$ is the Biot number, $L$ the film thickness, $D$ the chemical diffusivity and $k$ the linear surface rate constant. It asserts that the eigenvalues, currents and mean charging time agree with a finite-volume matrix, and that the currents agree with numerical Laplace inversion. It also asserts the sum rules, the small-$B$ expansion, the half-space law, the Cottrell law and the late diffusion tail. A nonlinear simulation with a double layer must approach the series for a tiny step, with a deviation that roughly halves when the step is halved; the printed ratio is 1.985. For a 500 nm lithium cobalt oxide film with rough typical parameters, the output gives $B=1.03$, an initial current of 49.7 µA/cm² and a mean charging time of 32.6 s. Films of 25 nm and 10 µm show the kinetic and diffusion regimes.

## Check in Python

```python
"""Current after a small potential step on a planar insertion electrode.

Result under test (insertion current positive, blocking back, film thickness L):
  i(t) = (F D dc / L) * sum_n 2 B^2/(lam_n^2 + B^2 + B) * exp(-lam_n^2 D t/L^2)
  lam_n tan(lam_n) = B,  B = k L/D (Biot number),  k = |dE/dc|/(F R)
D: chemical diffusivity; R: charge-transfer plus ohmic resistance times area;
dc = V/|dE/dc|: final concentration change for a potential lowered by V.
Dimensionless time tau = D t/L^2; dimensionless current j = i L/(F D dc).
"""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.special import erfcx

F = const.physical_constants["Faraday constant"][0]
RGAS = const.R
KB_EV = const.k / const.e


@lru_cache(maxsize=None)
def roots(B, count=300):
    def condition(z):
        return z * np.sin(z) - B * np.cos(z)
    return np.array([brentq(condition, n * np.pi, (n + 0.5) * np.pi, xtol=1e-13)
                     for n in range(count)])


def series_current(B, tau):
    lam = roots(B)
    return float(np.sum(2 * B**2 / (lam**2 + B**2 + B) * np.exp(-lam**2 * tau)))


def series_charge(B, tau):
    lam = roots(B)
    weight = 2 * B**2 / (lam**2 * (lam**2 + B**2 + B))
    return float(1 - np.sum(weight * np.exp(-lam**2 * tau)))


# ---- Test: series against a finite-volume matrix and Laplace inversion ----
def flux_balance_matrices(B, cells=400):
    h = 1 / cells
    mass = np.full(cells + 1, h)
    mass[[0, -1]] = h / 2
    K = np.zeros((cells + 1, cells + 1))
    for j in range(cells):
        K[j, j] += 1 / h
        K[j + 1, j + 1] += 1 / h
        K[j, j + 1] -= 1 / h
        K[j + 1, j] -= 1 / h
    K[-1, -1] += B
    return K, mass


worst_matrix = 0.0
for B in (0.05, 1.0, 20.0):
    K, mass = flux_balance_matrices(B)
    values, vectors = eigh(K, np.diag(mass))
    assert np.allclose(np.sqrt(values[:5]), roots(B)[:5], rtol=1e-3)
    start = vectors.T @ mass
    for tau in (0.05, 0.3, 1.0):
        j_matrix = B * vectors[-1] @ (np.exp(-values * tau) * start)
        error = abs(j_matrix / series_current(B, tau) - 1)
        worst_matrix = max(worst_matrix, error)
        j_laplace = mp.invertlaplace(
            lambda s: 1 / (s * (1 / mp.mpf(B) + mp.coth(mp.sqrt(s)) / mp.sqrt(s))),
            tau, method="talbot")
        assert abs(float(j_laplace) / series_current(B, tau) - 1) < 1e-7
    mean_time = mass @ np.linalg.solve(K, mass)
    assert abs(mean_time / (1 / B + 1 / 3) - 1) < 1e-4
    # initial current: slowly converging sum, remainder estimated by its integral
    many = 4000
    lam = roots(B, many)
    partial = np.sum(2 * B / (lam**2 + B**2 + B))
    assert abs(partial + 2 * B / (np.pi**2 * many) - 1) < 1e-5
    assert abs(series_charge(B, 0.0)) < 1e-5  # total charge, 300 modes
assert worst_matrix < 1e-3

# ---- Test: limiting regimes ----
B = 0.01
lam1_sq = roots(B)[0]**2
assert abs((lam1_sq - B + B**2 / 3) / B**3 - 4 / 45) < 2e-3
kinetic_error = max(abs(series_current(B, t) / B - np.exp(-B * t))
                    for t in np.geomspace(0.01, 1000, 80))
assert 0.8 * B / 3 < kinetic_error < 1.05 * B / 3
for B in (0.05, 1.0, 20.0):  # half-space law before the back wall is felt
    assert abs(series_current(B, 0.02) / (B * erfcx(B * np.sqrt(0.02))) - 1) < 1e-7
for B in (1e3, 1e4):
    assert abs(series_current(B, 0.01) * np.sqrt(np.pi * 0.01) - 1) < 1e-3
    late = 2 * np.exp(-np.pi**2 / 4)
    assert abs(series_current(B, 1.0) / late - 1) < 5 / B

# ---- Worked example: lithium cobalt oxide film, rough typical parameters ----
T = 298.15             # K
L_nm = 500.0
D = 1e-10              # cm2/s
c_sites = 0.05         # mol/cm3
slope_x = 1.0          # V per unit lithium fraction, magnitude
x_start = 0.60
i0 = 3e-4              # A/cm2
R_ohm = 15.0           # ohm cm2
V = 5e-3               # V
C_dl = 2e-5            # F/cm2
L = L_nm * 1e-7        # cm
slope_c = slope_x / c_sites
R_ct = RGAS * T / (F * i0)
R = R_ct + R_ohm
k = slope_c / (F * R)
B_film = k * L / D
t_diff = L**2 / D
dc = V / slope_c
scale = F * D * dc / L
capacity = F * L / slope_c


# ---- Nonlinear model with double layer: sizes what the linear law omits ----
alpha = 0.5            # transfer coefficient
slope_change = 2.0     # V, second derivative of E with lithium fraction
lnD_change = -5.0      # d ln D / d(lithium fraction)


def nonlinear_current(step, times, cells=100):
    """Measured current (A/cm2) divided by step (V), at times in s."""
    h = 1 / cells
    dx_final = step / slope_x
    f = F / (RGAS * T)
    unit = F * D * c_sites * dx_final / L

    def rhs(_, state):
        y, w = state[:-1], state[-1]
        middle = 0.5 * (y[1:] + y[:-1]) * dx_final
        inward = np.exp(lnD_change * middle) * (y[1:] - y[:-1]) / h
        delta = dx_final * y[-1]
        x = x_start + delta
        exchange = i0 * np.sqrt(x * (1 - x) / (x_start * (1 - x_start)))
        drive = step * w - slope_x * delta + 0.5 * slope_change * delta**2
        faradaic = exchange * (np.expm1(alpha * f * drive)
                               - np.expm1(-(1 - alpha) * f * drive))
        out = np.empty_like(state)
        out[0] = 2 * inward[0] / h
        out[1:-2] = (inward[1:] - inward[:-1]) / h
        out[-2] = 2 * (faradaic / unit - inward[-1]) / h
        total = step * (1 - w) / R_ohm
        out[-1] = t_diff * (total - faradaic) / (C_dl * step)
        return out

    size = cells + 2
    pattern = diags([np.ones(size - 1), np.ones(size), np.ones(size - 1)],
                    [-1, 0, 1], format="csc")
    tau = np.array(times) / t_diff
    sol = solve_ivp(rhs, (0, tau[-1]), np.zeros(size), method="BDF", t_eval=tau,
                    rtol=1e-7, atol=1e-9, jac_sparsity=pattern)
    assert sol.success
    return (1 - sol.y[-1]) / R_ohm


times = [1.0, 5.0, 20.0, 60.0]
linear = np.array([scale * series_current(B_film, t / t_diff) for t in times])
tiny = nonlinear_current(5e-6, times)
full = nonlinear_current(V, times)
half = nonlinear_current(V / 2, times)
fine = nonlinear_current(V, times, cells=200)
assert np.max(np.abs(tiny * V / linear - 1)) < 2e-3
ratio = np.linalg.norm(full / tiny - 1) / np.linalg.norm(half / tiny - 1)
assert 1.8 < ratio < 2.2
mesh_shift = np.max(np.abs(full / fine - 1))
assert mesh_shift < 2e-3


def mean_charging_time(thickness, diffusivity, resistance):
    return (thickness * F * resistance / slope_c
            + thickness**2 / (3 * diffusivity))


t_mean = mean_charging_time(L, D, R)
Ea_D, Ea_i0 = 0.3, 0.5  # eV, rough activation energies
warm = T + 1.0
boltz = (1 / T - 1 / warm) / KB_EV
R_warm = RGAS * warm / (F * i0 * np.exp(Ea_i0 * boltz)) + R_ohm
t_warm = mean_charging_time(L, D * np.exp(Ea_D * boltz), R_warm)
t_thick = mean_charging_time(1.1 * L, D, R)
sigma_e = 1e-2         # S/cm, rough electronic conductivity
leak = 2e-8            # A/cm2, rough side-reaction current

print(f"Inputs: L = {L_nm:.0f} nm, D = {D:.1e} cm2/s, T = {T:.2f} K")
print(f"Sites = {c_sites:.3f} mol/cm3, |dE/dx| = {slope_x:.2f} V, x0 = {x_start:.2f}")
print(f"i0 = {i0*1e3:.2f} mA/cm2, ohmic R = {R_ohm:.1f} ohm cm2, V = {V*1e3:.1f} mV")
print(f"|dE/dc| = {slope_c:.2f} V cm3/mol, final dc = {dc:.3e} mol/cm3")
print(f"Final change of lithium fraction = {V/slope_x:.4f}")
print(f"Charge-transfer R = {R_ct:.2f} ohm cm2, total R = {R:.2f} ohm cm2")
print(f"Diffusion resistance = {L*slope_c/(F*D):.2f} ohm cm2")
print(f"k = {k:.4e} cm/s, Biot number B = {B_film:.4f}")
print(f"L^2/D = {t_diff:.2f} s, L/k = {L/k:.2f} s, D/k^2 = {D/k**2:.2f} s")
print(f"Film capacitance = {capacity:.4f} F/cm2")
print(f"Total charge = {capacity*V*1e3:.4f} mC/cm2")
print(f"Current scale F D dc/L = {scale*1e6:.3f} uA/cm2")
for n in range(4):
    z = roots(B_film)[n]
    share = 2 * B_film / (z**2 + B_film**2 + B_film)
    print(f"Mode {n+1}: lambda = {z:.5f}, share of i(0) = {share:.5f}, "
          f"decay time = {t_diff/z**2:.3f} s")
print(f"Initial current V/R = {V/R*1e6:.3f} uA/cm2")
for t, current in zip(times, linear):
    rc = V / R * np.exp(-k * t / L)
    cottrell = F * dc * np.sqrt(D / (np.pi * t))
    print(f"t = {t:.0f} s: i = {current*1e6:.3f}, RC law {rc*1e6:.3f}, "
          f"Cottrell {cottrell*1e6:.3f} uA/cm2; "
          f"charged {100*series_charge(B_film, t/t_diff):.2f} %")
print(f"Mean charging time = {t_mean:.3f} s")

for label, thickness_nm, t in (("Thin", 25.0, None), ("Thick", 10000.0, 1000.0)):
    ell = thickness_nm * 1e-7
    biot = k * ell / D
    t = ell / k if t is None else t
    tau = D * t / ell**2
    current = F * D * dc / ell * series_current(biot, tau)
    if label == "Thin":
        name, limit = "RC law", V / R * np.exp(-k * t / ell)
    else:
        name, limit = "Cottrell", F * dc * np.sqrt(D / (np.pi * t))
    print(f"{label} film {thickness_nm:.0f} nm: B = {biot:.4f}, "
          f"lambda1 = {roots(biot)[0]:.5f}, L^2/D = {ell**2/D:.4g} s")
    print(f"{label} film: slowest decay time = {ell**2/D/roots(biot)[0]**2:.4g} s, "
          f"mean charging time = {mean_charging_time(ell, D, R):.4g} s")
    print(f"{label} film at t = {t:.4g} s: i = {current*1e6:.3f}, "
          f"{name} {limit*1e6:.3f} uA/cm2, limit off by {100*(limit/current-1):.2f} %")

print(f"Nonlinear model: alpha = {alpha:.1f}, d2E/dx2 = {slope_change:.1f} V, "
      f"dlnD/dx = {lnD_change:.1f}")
print("Nonlinear minus linear current at 1, 5, 20, 60 s = "
      + ", ".join(f"{100*d:.2f}" for d in full * V / linear - 1) + " %")
print(f"Deviation ratio, full step to half step = {ratio:.3f}")
print(f"Largest mesh shift, 100 to 200 cells = {100*mesh_shift:.4f} %")
print(f"Double layer {C_dl*1e6:.0f} uF/cm2: charging time = "
      f"{C_dl*R_ohm*R_ct/R*1e3:.3f} ms, charge share = {100*C_dl/capacity:.4f} %")
print(f"Electronic film resistance at {sigma_e:.2g} S/cm = {L/sigma_e:.4f} ohm cm2")
print(f"Activation energies: D {Ea_D:.1f} eV, i0 {Ea_i0:.1f} eV")
print(f"Mean time change for +1 K = {100*(t_warm/t_mean-1):.2f} %")
print(f"Mean time change for +10 % thickness = {100*(t_thick/t_mean-1):.2f} %")
print(f"Leakage {leak*1e6:.2f} uA/cm2 relative to i(60 s) = {100*leak/linear[-1]:.2f} %")
print(f"Largest series-matrix current difference = {100*worst_matrix:.4f} %")
print("PASS")
```

Running it gives:

```
Inputs: L = 500 nm, D = 1.0e-10 cm2/s, T = 298.15 K
Sites = 0.050 mol/cm3, |dE/dx| = 1.00 V, x0 = 0.60
i0 = 0.30 mA/cm2, ohmic R = 15.0 ohm cm2, V = 5.0 mV
|dE/dc| = 20.00 V cm3/mol, final dc = 2.500e-04 mol/cm3
Final change of lithium fraction = 0.0050
Charge-transfer R = 85.64 ohm cm2, total R = 100.64 ohm cm2
Diffusion resistance = 103.64 ohm cm2
k = 2.0596e-06 cm/s, Biot number B = 1.0298
L^2/D = 25.00 s, L/k = 24.28 s, D/k^2 = 23.57 s
Film capacitance = 0.2412 F/cm2
Total charge = 1.2061 mC/cm2
Current scale F D dc/L = 48.243 uA/cm2
Mode 1: lambda = 0.86957, share of i(0) = 0.72357, decay time = 33.062 s
Mode 2: lambda = 3.43303, share of i(0) = 0.14843, decay time = 2.121 s
Mode 3: lambda = 6.44171, share of i(0) = 0.04725, decay time = 0.602 s
Mode 4: lambda = 9.53239, share of i(0) = 0.02216, decay time = 0.275 s
Initial current V/R = 49.681 uA/cm2
t = 1 s: i = 39.956, RC law 47.676, Cottrell 136.090 uA/cm2; charged 3.56 %
t = 5 s: i = 31.601, RC law 40.434, Cottrell 60.861 uA/cm2; charged 15.16 %
t = 20 s: i = 19.632, RC law 21.797, Cottrell 30.431 uA/cm2; charged 46.18 %
t = 60 s: i = 5.855, RC law 4.196, Cottrell 17.569 uA/cm2; charged 83.95 %
Mean charging time = 32.610 s
Thin film 25 nm: B = 0.0515, lambda1 = 0.22499, L^2/D = 0.0625 s
Thin film: slowest decay time = 1.235 s, mean charging time = 1.235 s
Thin film at t = 1.214 s: i = 18.273, RC law 18.277 uA/cm2, limit off by 0.02 %
Thick film 10000 nm: B = 20.5963, lambda1 = 1.49818, L^2/D = 1e+04 s
Thick film: slowest decay time = 4455 s, mean charging time = 3819 s
Thick film at t = 1000 s: i = 4.254, Cottrell 4.304 uA/cm2, limit off by 1.16 %
Nonlinear model: alpha = 0.5, d2E/dx2 = 2.0 V, dlnD/dx = -5.0
Nonlinear minus linear current at 1, 5, 20, 60 s = 0.02, -0.06, -0.02, 1.08 %
Deviation ratio, full step to half step = 1.985
Largest mesh shift, 100 to 200 cells = 0.0016 %
Double layer 20 uF/cm2: charging time = 0.255 ms, charge share = 0.0083 %
Electronic film resistance at 0.01 S/cm = 0.0050 ohm cm2
Activation energies: D 0.3 eV, i0 0.5 eV
Mean time change for +1 K = -4.77 %
Mean time change for +10 % thickness = 12.81 %
Leakage 0.02 uA/cm2 relative to i(60 s) = 0.34 %
Largest series-matrix current difference = 0.0007 %
PASS
```
